# Mean axial force of a travelling magnetic field on melt: a program that tests the result

```python
"""
Result under test: a magnetic wave with on-axis field B*cos(omega*t - k*z)
exerts on a long conducting cylinder the time-mean axial force density
    f(r) = sigma*omega*k*B**2*r**2/8
for small k*r, weak shielding and slow melt motion.
sigma: conductivity, omega: angular frequency, k: wavenumber,
B: peak axial field, r: distance from the axis, R: melt radius.
Shielding parameter S = mu0*sigma*omega*R**2. Quantities with units are in SI
inside the program; the shielding part works in units of R. Phasors X mean Re[X*exp(i*omega*t)].
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import iv, kv

mu0 = const.mu_0

# Rough typical properties of molten PbTe, and chosen process parameters
sigma = 1.5e5          # S/m, rough
density = 7.5e3        # kg/m3, rough
viscosity = 1.5e-3     # Pa s, rough
expansion = 1.0e-4     # 1/K, rough
diffusivity = 1.0e-8   # m2/s, rough dopant diffusivity
temperature = 1200.0   # K, rough
R = 0.010
B = 5.0e-3
frequency = 200.0
wavelength = 0.200
coil_radius = 0.050
omega = 2 * np.pi * frequency
k = 2 * np.pi / wavelength
S = mu0 * sigma * omega * R**2


def force_law(r):
    return sigma * omega * k * B**2 * r**2 / 8


# ---- Fields summed from individual current rings --------------------------
ring_z = np.linspace(-2.0, 2.0, 801)
azimuth = 2 * np.pi * (np.arange(96) + 0.5) / 96


def potential(currents, r, z):
    """Azimuthal vector potential by direct integration around each ring."""
    dz = (z - ring_z)[:, None]
    distance = np.sqrt(coil_radius**2 + r**2 + dz**2
                       - 2 * coil_radius * r * np.cos(azimuth))
    per_ampere = mu0 * coil_radius / 2 * np.mean(np.cos(azimuth) / distance,
                                               axis=1)
    return np.sum(currents * per_ampere)


def time_means(currents, r, z, speed=0.0):
    """Sampled means of axial Lorentz force and of Joule heat."""
    dz, dt = 1e-5, 1e-4 / omega
    t = np.arange(64) / 64 / frequency
    a_mid, a_up, a_down = [potential(currents, r, zz)
                           for zz in (z, z + dz, z - dz)]

    def at(phasor, time):
        return np.real(phasor * np.exp(1j * omega * time))

    electric = -(at(a_mid, t + dt) - at(a_mid, t - dt)) / (2 * dt)
    radial_field = -(at(a_up, t) - at(a_down, t)) / (2 * dz)
    current = sigma * (electric + speed * radial_field)
    return np.mean(-current * radial_field), np.mean(current**2 / sigma)


wave = np.exp(-1j * k * ring_z)
axis_per_ampere = mu0 * coil_radius**2 / (
    2 * (coil_radius**2 + ring_z**2)**1.5)
ring_current = B / abs(np.sum(wave * axis_per_ampere))
travelling = ring_current * wave

r_small = 0.002
force_small, heat_small = time_means(travelling, r_small, 0.0)
ratio_small = force_small / force_law(r_small)
assert abs(ratio_small - 1) < 0.002   # finite k*r leaves about 0.001
assert abs(heat_small / (force_law(r_small) * omega / k) - 1) < 0.002

force_rim, heat_rim = time_means(travelling, R, 0.0)
finite_kr = force_rim / force_law(R) - 1
# The next power of k*r changes this small correction by about one percent
assert abs(finite_kr / ((k * R)**2 / 4) - 1) < 0.03

reverse_force = time_means(np.conj(travelling), R, 0.0)[0]
assert abs(reverse_force / force_rim + 1) < 1e-5
standing = ring_current * np.cos(k * ring_z)
standing_force = time_means(standing, R, 0.03)[0]
assert abs(standing_force / force_rim) < 1e-6
moving_force = time_means(travelling, R, 0.0, 0.25 * omega / k)[0]
assert abs(moving_force / force_rim - 0.75) < 1e-3

short_coil = travelling * (np.abs(ring_z) < 0.2001)
short_middle = time_means(short_coil, R, 0.0)[0] / force_rim
short_end_up = time_means(short_coil, R, 0.05)[0] / force_rim
short_end_down = time_means(short_coil, R, -0.05)[0] / force_rim


# ---- Shielding from the field of the induced currents ---------------------
def shielded_potential(k_radius, shielding, points):
    """Integral equation in units of R; empty-coil axis field is one."""
    h = 1 / points
    r = (np.arange(points) + 0.5) * h
    inner = np.minimum(r[:, None], r[None, :])
    outer = np.maximum(r[:, None], r[None, :])
    green = iv(1, k_radius * inner) * kv(1, k_radius * outer)
    empty = iv(1, k_radius * r) / k_radius
    matrix = np.eye(points) + 1j * shielding * green * r[None, :] * h
    return r, np.linalg.solve(matrix, empty), empty


def total_force_loss(shielding, points=400):
    r, a, empty = shielded_potential(k * R, shielding, points)
    return 1 - np.sum(abs(a)**2 * r) / np.sum(empty**2 * r)


test_S = 0.2
rr, aa, empty = shielded_potential(0.01, test_S, 400)
numerical_loss = 1 - abs(aa / empty)**2
predicted_loss = test_S**2 * (1 / 32 - rr**4 / 192)
# Higher powers of S and the finite k*R set this tolerance
assert np.max(abs(numerical_loss / predicted_loss - 1)) < 0.03

axial_field = np.gradient(rr * aa, rr) / rr
radial_force = 0.5 * np.real(-1j * test_S * aa * np.conj(axial_field))
inside = slice(100, -3)
assert np.max(abs(radial_force[inside]
                  / (-test_S**2 * rr[inside]**3 / 32) - 1)) < 0.03

loss = total_force_loss(S)
loss_shift = abs(loss - total_force_loss(S, 200))
assert loss_shift < 0.02 * loss
loss_one, loss_three = total_force_loss(1.0), total_force_loss(3.0)

# ---- Pulsating force: remove a gradient from the full Lorentz force -------
rs, zs, ts, ws, ks, bs, ss = sp.symbols('r z t omega k B sigma', positive=True)
phase = ws * ts - ks * zs
a_sym = bs * rs / 2 * sp.cos(phase)
j_sym = -ss * sp.diff(a_sym, ts)
fz_sym = j_sym * sp.diff(a_sym, zs)
fr_sym = j_sym * sp.diff(rs * a_sym, rs) / rs
mean_sym = sp.simplify(sp.integrate(sp.expand(fz_sym.subs(zs, 0)),
                                    (ts, 0, 2 * sp.pi / ws)) * ws / (2 * sp.pi))
gradient_potential = ss * ws * bs**2 * rs**2 / 8 * sp.sin(2 * phase)
assert sp.simplify(mean_sym - ss * ws * ks * bs**2 * rs**2 / 8) == 0
remaining_r = fr_sym - sp.diff(gradient_potential, rs)
remaining_z = (fz_sym - mean_sym - sp.diff(gradient_potential, zs)
               - mean_sym * sp.cos(2 * phase))
numbers = {rs: 0.7, zs: 0.4, ws: 1.3, ks: 0.6, bs: 1.1, ss: 0.8}
for instant in (0.2, 0.9, 2.3):
    values = {**numbers, ts: instant}
    assert abs(float(remaining_r.subs(values))) < 1e-12
    assert abs(float(remaining_z.subs(values))) < 1e-12


# ---- Viscous flow and Joule heating by radial integration -----------------
grid = np.linspace(0, R, 4001)


def radial_solution(source):
    """Solve (1/r)(r u')' = source with u(R) = 0."""
    flux = cumulative_trapezoid(source * grid, grid, initial=0)
    slope = np.zeros_like(grid)
    slope[1:] = flux[1:] / grid[1:]
    u = cumulative_trapezoid(slope, grid, initial=0)
    return u - u[-1]


def closed_tube_flow(force):
    driven = radial_solution(-force / viscosity)
    pressure = radial_solution(np.ones_like(grid) / viscosity)
    gradient = -trapezoid(driven * grid, grid) / trapezoid(
        pressure * grid, grid)
    return driven + gradient * pressure


f_rim = force_law(R)
flow = closed_tube_flow(force_law(grid))
velocity_scale = f_rim * R**2 / (48 * viscosity)
x = (grid / R)**2
assert np.max(abs(flow - velocity_scale * (1 - x) * (3 * x - 1))) \
    < 1e-4 * velocity_scale
uniform_flow = closed_tube_flow(np.full_like(grid, f_rim))
assert np.max(abs(uniform_flow)) < 1e-9 * velocity_scale

lorenz = np.pi**2 / 3 * (const.k / const.e)**2
heat_conductivity = lorenz * sigma * temperature
q_rim = f_rim * omega / k
heating = q_rim * R**2 / (16 * heat_conductivity)
heat_profile = radial_solution(-q_rim * x / heat_conductivity)
assert abs(heat_profile[0] / heating - 1) < 1e-4

axis_speed = abs(flow[0])
reynolds = density * axis_speed * R / viscosity
peclet = axis_speed * R / diffusivity
slip = k * np.max(abs(flow)) / omega
pulsation = f_rim / (2 * omega * density)
braking = sigma * B**2 * R**2 / (2 * viscosity)
buoyancy_per_K = density * const.g * expansion
equal_temperature = f_rim / buoyancy_per_K
skin_depth = np.sqrt(2 / (mu0 * sigma * omega))

# ---- Values for the text -------------------------------------------------
print(f"PbTe melt conductivity, rough: {sigma:.2e} S/m")
print(f"Melt density, rough: {density:.0f} kg/m3")
print(f"Melt viscosity, rough: {viscosity*1e3:.2f} mPa s")
print(f"Thermal expansion, rough: {expansion:.1e} 1/K")
print(f"Dopant diffusivity, rough: {diffusivity:.1e} m2/s")
print(f"Melt temperature, rough: {temperature:.0f} K")
print(f"Melt radius: {R*1e3:.1f} mm")
print(f"Peak axial field: {B*1e3:.2f} mT")
print(f"Frequency: {frequency:.0f} Hz")
print(f"Wavelength: {wavelength*1e3:.0f} mm")
print(f"Coil radius: {coil_radius*1e3:.0f} mm")
print(f"Angular frequency: {omega:.1f} rad/s")
print(f"Wavenumber: {k:.3f} 1/m")
print(f"Phase speed: {omega/k:.2f} m/s")
print(f"k*R: {k*R:.4f} (no unit)")
print(f"Shielding parameter S: {S:.5f} (no unit)")
print(f"Skin depth: {skin_depth*1e3:.1f} mm")
print(f"Force law at half radius: {force_law(R/2):.4f} N/m3")
print(f"Force law at rim: {f_rim:.4f} N/m3")
print(f"Ring-sum force at rim: {force_rim:.4f} N/m3")
print(f"Ring-sum/law at r = 2 mm: {ratio_small:.5f} (no unit)")
print(f"Finite-kr excess at rim: {finite_kr*100:.3f} %")
print(f"Force ratio at speed 0.25 omega/k: {moving_force/force_rim:.4f}")
print(f"Standing/travelling force: {abs(standing_force/force_rim):.1e}")
print(f"Coil with end rings 400 mm apart/long coil, z = 0 mm: {short_middle:.4f}")
print(f"Coil with end rings 400 mm apart/long coil, z = +50 mm: {short_end_up:.4f}")
print(f"Coil with end rings 400 mm apart/long coil, z = -50 mm: {short_end_down:.4f}")
print(f"Total-force shielding loss: {loss*100:.3e} %")
print(f"Loss shift, 200 to 400 points: {loss_shift*100:.1e} %")
print(f"Total-force loss at S = 1: {loss_one*100:.2f} %")
print(f"Total-force loss at S = 3: {loss_three*100:.2f} %")
print(f"Frequency for S = 1: {frequency/S/1e3:.2f} kHz")
print(f"Parallel-flow speed on axis: {flow[0]*1e3:.3f} mm/s")
print(f"Largest upward speed: {np.max(flow)*1e3:.3f} mm/s")
print(f"Radius of largest upward speed: {grid[np.argmax(flow)]*1e3:.2f} mm")
print(f"Reynolds number: {reynolds:.1f} (no unit)")
print(f"Dopant Peclet number: {peclet:.0f} (no unit)")
print(f"Largest slip correction: {slip*100:.2e} %")
print(f"Pulsation velocity estimate: {pulsation*1e3:.2e} mm/s")
print(f"Magnetic braking/viscous force: {braking:.4f} (no unit)")
print(f"Mean Joule heat at rim: {q_rim:.2f} W/m3")
print(f"Wiedemann-Franz conductivity: {heat_conductivity:.2f} W/(m K)")
print(f"Joule temperature difference: {heating*1e3:.4f} mK")
print(f"Buoyancy force for 1 K: {buoyancy_per_K:.3f} N/m3")
print(f"Temperature difference for equal force: {equal_temperature:.3f} K")
print("no test failed")
```

It prints:

```
PbTe melt conductivity, rough: 1.50e+05 S/m
Melt density, rough: 7500 kg/m3
Melt viscosity, rough: 1.50 mPa s
Thermal expansion, rough: 1.0e-04 1/K
Dopant diffusivity, rough: 1.0e-08 m2/s
Melt temperature, rough: 1200 K
Melt radius: 10.0 mm
Peak axial field: 5.00 mT
Frequency: 200 Hz
Wavelength: 200 mm
Coil radius: 50 mm
Angular frequency: 1256.6 rad/s
Wavenumber: 31.416 1/m
Phase speed: 40.00 m/s
k*R: 0.3142 (no unit)
Shielding parameter S: 0.02369 (no unit)
Skin depth: 91.9 mm
Force law at half radius: 0.4626 N/m3
Force law at rim: 1.8506 N/m3
Ring-sum force at rim: 1.8967 N/m3
Ring-sum/law at r = 2 mm: 1.00099 (no unit)
Finite-kr excess at rim: 2.493 %
Force ratio at speed 0.25 omega/k: 0.7500
Standing/travelling force: 4.1e-13
Coil with end rings 400 mm apart/long coil, z = 0 mm: 0.9867
Coil with end rings 400 mm apart/long coil, z = +50 mm: 0.9908
Coil with end rings 400 mm apart/long coil, z = -50 mm: 0.9908
Total-force shielding loss: 1.406e-03 %
Loss shift, 200 to 400 points: 3.8e-08 %
Total-force loss at S = 1: 2.44 %
Total-force loss at S = 3: 18.24 %
Frequency for S = 1: 8.44 kHz
Parallel-flow speed on axis: -2.570 mm/s
Largest upward speed: 0.857 mm/s
Radius of largest upward speed: 8.17 mm
Reynolds number: 128.5 (no unit)
Dopant Peclet number: 2570 (no unit)
Largest slip correction: 6.43e-03 %
Pulsation velocity estimate: 9.82e-05 mm/s
Magnetic braking/viscous force: 0.1250 (no unit)
Mean Joule heat at rim: 74.02 W/m3
Wiedemann-Franz conductivity: 4.40 W/(m K)
Joule temperature difference: 0.1052 mK
Buoyancy force for 1 K: 7.355 N/m3
Temperature difference for equal force: 0.252 K
no test failed
```
